# Letter on valley anisotropy and the wave vector in the matrix element

Dear Clara,

The mobility anisotropy of an ellipsoidal valley depends on the masses and on how the scattering strength varies with the real momentum transfer. My first calculation for your doped film lost the second part. I set out that wrong version first, then the symptom, the faulty line and the repair.

## The model and the conventions

The film is a model of a doped cubic semiconductor. It has six equivalent valleys, two on each cube axis. Wave vectors $\mathbf k$ are measured from the valley bottom, and $z$ is the long axis of the valley:

$$E=\frac{\hbar^2}{2}\left(\frac{k_x^2+k_y^2}{m_t}+\frac{k_z^2}{m_l}\right).$$

The assumed masses are $m_l=$ 0.9 and $m_t=$ 0.2 in units of the free-electron mass $m_e$, and the assumed relative permittivity is 12. The temperature is 300 K. The donor density is $N=$ 10¹⁷ cm⁻³, with every donor ionized once and no compensation, so the electron density is also $N$.

Electrons carry charge $-e$ with $e>0$, units are SI, and $\varepsilon$ is the full permittivity. Scattering is elastic, stays within one valley, and comes from independent donors in the Born approximation. The screened potential has the Fourier transform

$$U(\mathbf q)=-\frac{e^2}{\varepsilon(q^2+\kappa^2)},\qquad \kappa^2=\frac{e^2N}{\varepsilon k_BT},\qquad \mathbf q=\mathbf k-\mathbf k'.$$

This $\kappa$ and the Maxwell distribution used below require low filling. The fugacity, which is $N$ divided by the effective density of states of all six valleys, is 0.00350.

The Herring–Vogt variables are

$$w_i=\sqrt{\frac{m_0}{m_i}}\,k_i,\qquad E=\frac{\hbar^2w^2}{2m_0}.$$

The ellipsoid has become a sphere. The reference mass $m_0$ is a free choice: it fixes the scale of $\mathbf w$ and describes nothing in the film.

The density of states per spin in one valley follows from the volume of the ellipsoid in $\mathbf k$ space:

$$g(E)=\frac{m_t\sqrt{m_l}\,\sqrt{2E}}{2\pi^2\hbar^3}.$$

It contains no $m_0$. I also use the rate

$$\Gamma(E)=\frac{2\pi}{\hbar}\,N\,g(E)\left(\frac{e^2}{\varepsilon\kappa^2}\right)^2$$

and the function

$$\Lambda(B)=\ln(1+B)-\frac{B}{1+B},\qquad \int_0^1\frac{s\,ds}{(1+Bs)^2}=\frac{\Lambda(B)}{B^2}.$$

## The wrong attempt

**Everything in this section after the first sentence leads to a wrong answer.**

On the sphere, let $\mathbf n=\mathbf w/w$ and $\mathbf n'=\mathbf w'/w$ be the directions before and after a collision. "The problem is now spherical, so the momentum transfer is

$$q^2=|\mathbf w-\mathbf w'|^2=2w^2(1-\cos\theta),\qquad\textbf{(wrong)}$$

where $\theta$ is the angle between $\mathbf n$ and $\mathbf n'$. The relaxation rate is then the usual average with weight $1-\cos\theta$:

$$\frac1{\tau_{\rm wrong}}=\Gamma\int_{-1}^{1}\frac{d\cos\theta}{2}\,\frac{1-\cos\theta}{\left[1+b_0(1-\cos\theta)/2\right]^2}=\Gamma\,\frac{2\Lambda(b_0)}{b_0^2},\qquad b_0=\frac{8m_0E}{\hbar^2\kappa^2}.$$

One relaxation time serves all directions. The anisotropy is the mass ratio,

$$K_{\rm wrong}=\frac{\mu_t}{\mu_l}=\frac{m_l}{m_t},$$

which is 4.50. With $m_0=m_e$ the mobility of the cubic film is 7.56 × 10⁴ cm²/(V s)."

The integral is done correctly. The result is still wrong, both in $K$ and in the mobility.

## The symptom

Repeat the calculation with another reference mass. A natural candidate is the density-of-states mass $m_d=(m_t^2m_l)^{1/3}$, which is 0.330 $m_e$ here. The same formula now gives 1.00 × 10⁴ cm²/(V s). The first value is larger by a factor of 7.56, although nothing in the film has changed.

The formula shows why. From the integral for $\Lambda$,

$$\frac{2\Lambda(b_0)}{b_0^2}=2\int_0^1\frac{s\,ds}{(1+b_0s)^2},$$

and the integrand falls as $b_0$ grows. A larger $m_0$ therefore gives a lower rate and a higher mobility. A mobility that depends on a freely chosen scale cannot be a prediction.

## The faulty line

The fault is $q^2=|\mathbf w-\mathbf w'|^2$. The donor potential is a function of position in the real crystal, and its Fourier variable is the real $\mathbf q=\mathbf k-\mathbf k'$. Changing the integration variable does not change the potential. The matrix element has to be written with

$$q_i=\sqrt{\frac{m_i}{m_0}}\,(w_i-w_i').$$

On the energy shell $w^2=2m_0E/\hbar^2$. With $\boldsymbol\Delta=\mathbf n-\mathbf n'$ this becomes

$$q^2=\frac{2E}{\hbar^2}\left[m_t(\Delta_x^2+\Delta_y^2)+m_l\Delta_z^2\right].$$

The reference mass has dropped out. The sphere has kept its simple energy, while the scattering on it has become anisotropic: a given step $\boldsymbol\Delta$ along $z$ costs more real momentum than the same step across it, because $m_l>m_t$.

## The mended derivation

**The Boltzmann equation.** Write the distribution as $f=f_0+(-\partial f_0/\partial E)\,\varphi$. To first order in a steady, uniform field $\mathbf F$,

$$\mathcal L\varphi=-e\,\mathbf F\cdot\mathbf v,\qquad
\mathcal L\varphi(\mathbf n)=\frac{2\pi}{\hbar}Ng\int\frac{d\Omega'}{4\pi}\,|U(\mathbf q)|^2\left[\varphi(\mathbf n)-\varphi(\mathbf n')\right].$$

The Jacobian from $\mathbf k$ to $\mathbf w$ is constant, so equal solid angles on the sphere hold equal numbers of states. The velocity is

$$v_i=\frac{\hbar k_i}{m_i}=\sqrt{\frac{2E}{m_i}}\;n_i,$$

and its three components are proportional to the three $l=1$ harmonics on the sphere.

**The projection.** Take the trial form $\varphi=-e\sum_jF_j\tau_jv_j$, multiply the equation by $n_i$, and average over the sphere. Let angle brackets with subscript $\Omega$ denote that average. Reversing the $i$ components of both $\mathbf n$ and $\mathbf n'$ leaves $q^2$ unchanged, so $\langle n_i\mathcal Ln_j\rangle_\Omega=0$ for $i\ne j$. The relaxation tensor is diagonal in the valley axes. Since $\langle n_i^2\rangle_\Omega=1/3$,

$$\frac1{\tau_i}=3\langle n_i\mathcal Ln_i\rangle_\Omega=\frac32\,\frac{2\pi}{\hbar}Ng\iint\frac{d\Omega\,d\Omega'}{(4\pi)^2}\,|U(\mathbf q)|^2\Delta_i^2.$$

The last form follows by exchanging $\mathbf n$ and $\mathbf n'$ and taking half the sum.

The projection drops the higher harmonics that $\mathcal L$ mixes in. Because $\mathcal L$ is symmetric, and positive on functions with zero average, the Cauchy–Schwarz inequality gives

$$\langle n_i\mathcal L^{-1}n_i\rangle_\Omega\,\langle n_i\mathcal Ln_i\rangle_\Omega\ge\langle n_i^2\rangle_\Omega^2.$$

Each projected $\tau_i$ is thus a lower bound on the value from the full solution of this model. The argument sets no bound on the ratio of two of them.

**Reducing the angles.** For independent, uniformly distributed $\mathbf n$ and $\mathbf n'$, $\cos\theta$ is uniform between $-1$ and $1$. Hence $\Delta^2=2(1-\cos\theta)=4s$ with $s$ uniform between 0 and 1. Turning both vectors together leaves $s$ alone and turns $\boldsymbol\Delta$, so the direction of $\boldsymbol\Delta$ is uniform and independent of $s$. Let $t=|\Delta_z|/\Delta$, which is uniform between 0 and 1. Then

$$\frac{q^2}{\kappa^2}=B(t)\,s,\qquad B(t)=\frac{8E}{\hbar^2\kappa^2}\left[m_t+(m_l-m_t)t^2\right].$$

The squared direction cosine is $t^2$ along $z$, and on average $(1-t^2)/2$ along $x$. Doing the $s$ integral leaves

$$\boxed{\frac1{\tau_l}=6\,\Gamma\int_0^1dt\;t^2\,\frac{\Lambda(B)}{B^2},\qquad
\frac1{\tau_t}=3\,\Gamma\int_0^1dt\,(1-t^2)\,\frac{\Lambda(B)}{B^2}}$$

For $m_l=m_t$, $B$ no longer depends on $t$, and both rates become $2\Gamma\Lambda(B)/B^2$. This is the form of the wrong attempt with the true mass in place of $m_0$.

**The mobilities.** The shell average of $v_i^2$ is $2E/(3m_i)$. With Maxwell statistics and $x=E/k_BT$, the current gives for each valley

$$\mu_i=\frac{e\langle\tau_i\rangle}{m_i},\qquad
\langle\tau_i\rangle=\frac{\int_0^\infty\tau_i\,x^{3/2}e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}.$$

Averaging the three orientations of the valley tensor with equal populations makes it isotropic:

$$\mu=\frac e3\left(\frac{\langle\tau_l\rangle}{m_l}+\frac{2\langle\tau_t\rangle}{m_t}\right),\qquad
K=\frac{\mu_t}{\mu_l}=\frac{m_l}{m_t}\,\frac{\langle\tau_t\rangle}{\langle\tau_l\rangle}.$$

## The size of the error in your film

The relaxation times of the model are $\langle\tau_l\rangle=$ 3.51 ps and $\langle\tau_t\rangle=$ 1.14 ps. The heavy direction has the longer time, and this offsets part of the mass ratio.

| Calculation | $\mu$ in cm²/(V s) | $K$ |
|---|---:|---:|
| wrong, $m_0=m_e$ | 7.56 × 10⁴ | 4.50 |
| wrong, $m_0=m_d$ | 1.00 × 10⁴ | 4.50 |
| mended, any $m_0$ | 8940 | 1.46 |

With $m_0=m_e$ the slip multiplies the mobility by 8.45. With $m_0=m_d$ the factor is 1.12, closer to one. The anisotropy is wrong by the same factor, 3.09, for both choices. A plausible mobility therefore does not vouch for the anisotropy.

In the unstrained cubic film the tensor is isotropic, and a plain resistance measurement does not reveal $K$. Suppose instead that strain puts all the electrons into the two valleys on one cube axis, with masses and total density unchanged. The fugacity is then 0.0105, so I keep Maxwell statistics and the same $\kappa$. Cut two identical bars, one along that axis and one across it. Their resistance ratio, along over across, is $\mu_t/\mu_l=K$. The model predicts 1.46, where the slip predicts 4.50. Someone who made the slip would also read the measured ratio as $m_l/m_t$, and would report a mass ratio of 1.46 for a film in which it is 4.50.

**A check by hand.** At fixed energy, let $\kappa\to0$. Then $\Lambda$ grows as $\ln(1/\kappa^2)$ for every $t$, and ratios of $\Lambda$ at different $t$ tend to one. The remaining integrals are elementary. With $\delta=m_l/m_t-1>0$ and $A=\arctan(\sqrt\delta)/\sqrt\delta$,

$$\frac{\tau_l}{\tau_t}\to\frac{1+(\delta-1)A}{2\left[A-1/(1+\delta)\right]}.$$

For your masses this limit is 3.44. The thermal averages at the stated density give 3.09.

## When the symptom stays silent

If $|U|^2$ does not depend on $\mathbf q$, the two angular integrals are equal, and $\tau_l=\tau_t$. The slip then does no harm, so a test on such a scatterer cannot expose it.

Acoustic phonons hold a subtler trap. Take longitudinal phonons with one sound speed for all directions, phonon energies far below both $k_BT$ and $E$, and the coupling

$$\Xi(\mathbf q)=\Xi_d+\Xi_u\frac{q_z^2}{q^2}.$$

The squared matrix element, including phonon emission and absorption, is then proportional to $\Xi^2$, because the factors of $q$ cancel. The reduction above gives

$$\frac{\tau_l}{\tau_t}=\frac{\int_0^1(1-t^2)\,\Xi^2dt}{2\int_0^1t^2\,\Xi^2dt},\qquad
\frac{q_z^2}{q^2}=\frac{m_lt^2}{m_t+(m_l-m_t)t^2}.$$

The slip replaces the last fraction by $t^2$, the direction cosine on the sphere. No $m_0$ appears in that wrong expression, so changing the reference mass cannot reveal the fault.

For an assumed ratio $\Xi_u/\Xi_d=$ 5, the right fraction gives $K=$ 10.6 and the wrong one 15.5. The slip again makes the anisotropy too large, but by a factor of 1.47 instead of the 3.09 found for the donors. There is thus no common correction factor to apply afterwards.

When you check a transport code, vary $m_0$ first: a change in the mobility beyond the numerical error proves a fault. If there is no such change, look at the line that evaluates the matrix element, and make sure that both the length and the direction of $\mathbf q$ are computed from $\sqrt{m_i/m_0}\,(w_i-w_i')$.

With best wishes,

Martin